\section*{Appendix: Boson irreps of the parts of a quaternion spinor}

\subsection*{1. Premises and conventions}

The group $G$ is $D_{2h}$ or a subgroup. Its twofold axes and mirror normals lie along the Cartesian axes. In $C_{2v}$, $C_{2h}$ and $C_2$ the axis is $z$, and in $C_s$ the mirror normal is $z$. The boson irreps are one-dimensional with characters $\pm1$, so $\Gamma\Gamma=\Gamma_0$, the totally symmetric irrep. Write $\Gamma_{xyz}$ for the irrep of the function $xyz$.

The one-electron Dirac Hamiltonian contains a real, local, totally symmetric potential energy $V$ and no magnetic field. Energies $E$ exclude the rest energy, and $E-V+2mc^2>0$. Time reversal acts on the large component $\varphi=(\varphi^\alpha,\varphi^\beta)^T$, and likewise on the small one, as
\begin{equation}
K\begin{pmatrix}\varphi^\alpha\\ \varphi^\beta\end{pmatrix}
=\begin{pmatrix}-\varphi^{\beta*}\\ \varphi^{\alpha*}\end{pmatrix},\qquad K^2=-1 .
\end{equation}
The quaternion units $1,i,j,k$ are represented by
\begin{equation}
e_0=1,\quad e_1=\mathrm{i}\sigma_z,\quad e_2=\mathrm{i}\sigma_y,\quad e_3=\mathrm{i}\sigma_x,\qquad e_1e_2=e_3 ,
\end{equation}
where the upright $\mathrm{i}$ is the imaginary unit. A Kramers pair forms the matrix
\begin{equation}
\Phi=(\varphi,K\varphi)=\begin{pmatrix}\varphi^\alpha&-\varphi^{\beta*}\\ \varphi^\beta&\varphi^{\alpha*}\end{pmatrix}
=\sum_{m=0}^{3}e_mf_m .
\end{equation}
Comparing entries gives four real functions,
\begin{equation}
\varphi^\alpha=f_0+\mathrm{i}f_1,\qquad \varphi^\beta=-f_2+\mathrm{i}f_3 .
\end{equation}

An operation acts on the large component as $(\hat g\varphi)(\mathbf r)=U_g\varphi(g^{-1}\mathbf r)$. Here $U_g=-\mathrm{i}\sigma_a$ for a twofold rotation about axis $a$, and $U_g=1$ for the identity and the inversion. A mirror is inversion times a twofold rotation and takes the $U_g$ of that rotation. The small component acquires a further factor $-1$ under inversion and mirrors.

\subsection*{2. Symmetry-adapted Kramers pairs}

The pairs are chosen to satisfy
\begin{equation}
\hat g\Phi=\Gamma(g)\,\Phi\,U_g \label{adapt}
\end{equation}
with a boson irrep $\Gamma$. Such pairs exist. Fix the parity if $G$ contains the inversion; this sets $\Gamma=\Gamma_0$ or $\Gamma=\Gamma_{xyz}$, since $xyz$ is even under the rotations and odd under inversion. If $G$ contains the operation $\hat g_z$ belonging to $-\mathrm{i}\sigma_z$, take $\varphi$ with eigenvalue $-\mathrm{i}$ (times $\Gamma(g_z)$). Because $K$ is antiunitary and commutes with $\hat g_z$, $K\varphi$ has the conjugate eigenvalue.

If $G$ also contains $\hat g_y$, belonging to $-\mathrm{i}\sigma_y$, put $A=\Gamma(g_y)K^{-1}\hat g_y$. The operations $\hat g_y$ and $\hat g_z$ anticommute, so $A$ maps the chosen eigenspace onto itself. It is antiunitary, and $A^2=K^{-2}\hat g_y^2=(-1)(-1)=1$. The eigenspace therefore has a basis with $A\varphi=\varphi$, that is $\hat g_y\varphi=\Gamma(g_y)K\varphi$, which is (\ref{adapt}) for $g_y$. The third rotation follows from the product $(-\mathrm{i}\sigma_y)(-\mathrm{i}\sigma_z)=-\mathrm{i}\sigma_x$.

\subsection*{3. The large component}

Inserting the action of $\hat g$ in (\ref{adapt}) gives
\begin{equation}
\Phi(g^{-1}\mathbf r)=\Gamma(g)\,U_g^\dagger\Phi(\mathbf r)U_g .
\end{equation}
The Pauli matrices rotate as an axial vector, hence
\begin{equation}
U_g^\dagger e_mU_g=\Gamma_m(g)e_m,\qquad
(\Gamma_0,\Gamma_1,\Gamma_2,\Gamma_3)=(\Gamma_0,\Gamma_{R_z},\Gamma_{R_y},\Gamma_{R_x}) .
\end{equation}
Equating the coefficients of $e_m$ yields $f_m(g^{-1}\mathbf r)=\Gamma(g)\Gamma_m(g)f_m(\mathbf r)$, so
\begin{equation}
(\mathrm{Re}\,\varphi^\alpha,\ \mathrm{Im}\,\varphi^\alpha,\ \mathrm{Re}\,\varphi^\beta,\ \mathrm{Im}\,\varphi^\beta)
\ \text{span}\ \Gamma\times(\Gamma_0,\Gamma_{R_z},\Gamma_{R_y},\Gamma_{R_x}). \label{large}
\end{equation}
Replacing $\Phi$ by $\Phi e_n$ replaces $\Gamma$ by $\Gamma\Gamma_n$, because $U_ge_n=\Gamma_n(g)e_nU_g$. This permutes the four irreps among the parts.

\subsection*{4. The small component}

The lower row of the Dirac equation gives $\chi=w\,\boldsymbol\sigma\cdot\mathbf p\,\varphi$ with $w=c/(E-V+2mc^2)$ real and totally symmetric. Both $\boldsymbol\sigma$ and $\mathbf p$ change sign under $K$, so their product commutes with $K$ and the relation holds for the whole pair:
\begin{equation}
X=(\chi,K\chi)=-\hbar w\,(e_1\partial_z+e_2\partial_y+e_3\partial_x)\,\Phi .
\end{equation}
With $X=\hbar w\sum_m e_mg_m$, the quaternion product gives
\begin{align}
g_0&=\partial_zf_1+\partial_yf_2+\partial_xf_3, &
g_1&=-\partial_zf_0-\partial_yf_3+\partial_xf_2,\nonumber\\
g_2&=-\partial_yf_0-\partial_xf_1+\partial_zf_3, &
g_3&=-\partial_xf_0-\partial_zf_2+\partial_yf_1 .
\end{align}
In $G$, $R_z$, $R_y$ and $R_x$ transform as $xy$, $xz$ and $yz$. The derivative multiplying $e_m$ therefore has irrep $\Gamma_{xyz}\Gamma_m$. Since $e_me_n=\pm e_l$ implies $\Gamma_m\Gamma_n=\Gamma_l$, each term of $g_l$ has the same irrep, and
\begin{equation}
(g_0,g_1,g_2,g_3)\ \text{span}\ \Gamma\times\Gamma_{xyz}\times(\Gamma_0,\Gamma_{R_z},\Gamma_{R_y},\Gamma_{R_x}).
\end{equation}

\subsection*{5. Transfer of phases to the basis}

Let $\chi_\mu$ be real basis functions of irreps $\Gamma_\mu$. A one-electron operator $O$ that commutes with $K$ has the form $O=\sum_m e_mO_m$ with real $O_m$, because each $e_m$ commutes with $K$. If $O$ belongs to $\Gamma_B$, then $O_m$ belongs to $\Gamma_B\Gamma_m$, and
\begin{equation}
\langle\chi_\mu|O_m|\chi_\nu\rangle\neq0\quad\Rightarrow\quad \Gamma_\mu\Gamma_\nu=\Gamma_B\Gamma_m . \label{select}
\end{equation}
Give each large-component function a unit $q_\mu=e_{m(\mu)}$ such that
\begin{equation}
\Gamma_\mu=\Lambda_\mu\Gamma_{m(\mu)},\qquad \Lambda_\mu\in\{\Gamma_0,\Gamma_{xyz}\}. \label{phase}
\end{equation}
With inversion in $G$, $\Lambda_\mu=\Gamma_0$ for even and $\Gamma_{xyz}$ for odd functions; without it, $\Lambda_\mu=\Gamma_0$ suffices. For small-component functions the right side of (\ref{phase}) has the additional factor $\Gamma_{xyz}$, and $\Lambda_\mu$ is then fixed by the parity of the large component they accompany.

The change of basis $\chi_\mu\to\chi_\mu q_\mu$ is unitary and gives $\tilde O_{\mu\nu}=q_\mu^\dagger O_{\mu\nu}q_\nu$. By (\ref{select}) and (\ref{phase}), the units $e_l$ occurring in a large--large element obey
\begin{equation}
\Gamma_l=\Gamma_{m(\mu)}\Gamma_m\Gamma_{m(\nu)}=\Lambda_\mu\Lambda_\nu\Gamma_B . \label{unit}
\end{equation}
In small--small elements the two extra factors cancel. In the coupling $c\,\boldsymbol\sigma\cdot\mathbf p$ the extra factor of the small function cancels the $\Gamma_{xyz}$ of the derivatives.

For a totally symmetric Hamiltonian, elements with $\Lambda_\mu\neq\Lambda_\nu$ vanish by parity, and the others contain the units with $\Gamma_l=\Gamma_0$. Counting these units gives
\begin{equation}
\begin{array}{lll}
D_{2h},\,D_2,\,C_{2v}: & \{1\} & \text{real matrices},\\
C_{2h},\,C_2,\,C_s: & \{1,i\} & \text{complex matrices},\\
C_i,\,C_1: & \{1,i,j,k\} & \text{quaternion matrices}.
\end{array}
\end{equation}

\subsection*{6. Dipole response vectors}

Take $G=D_{2h}$, a closed shell, a fixed mean field and a static field $F$ along axis $a$. The perturbation of an electron of charge $-e$ is $eFr_a$. The coordinate $r_a$ is odd under inversion, so it couples $\Lambda_\mu\neq\Lambda_\nu$, and (\ref{unit}) becomes $\Gamma_l=\Gamma_{xyz}\Gamma_{r_a}$. Hence
\begin{equation}
z\,(B_{1u})\to i,\qquad y\,(B_{2u})\to j,\qquad x\,(B_{3u})\to k .
\end{equation}
The unperturbed spinors have real coefficients in the new basis, so this unit survives the transformation to spinors. First-order perturbation theory for virtual pair $v$ and occupied pair $o$, per unit $eF$, gives
\begin{equation}
\kappa_{vo}=-\frac{(r_a)_{vo}}{E_v-E_o}. \label{kappa}
\end{equation}
Each response vector thus carries one quaternion unit. A quaternion $q$ stands for a $2\times2$ block whose squared moduli sum to $2|q|^2$. In the second-order energy $-\tfrac12\alpha F^2$ the occupied--occupied terms cancel, which leaves
\begin{equation}
\alpha_{aa}=4e^2\sum_{v,o}\frac{|(r_a)_{vo}|^2}{E_v-E_o}. \label{alpha}
\end{equation}

\subsection*{7. Numerical illustration: a bismuth pair}

Consider a two-atom cluster model of a bismuth contact, with atoms at $z=\pm R/2$ and orthonormal $s,p_x,p_y,p_z$ functions on each. All parameters are assumed: $R=3$~\AA; an atomic element $d=\langle s|z|p_z\rangle=1$~\AA, equal for $x$ and $y$; an $s$ level 8~eV below the $p$ level, which is the energy zero; couplings $t_s=1$~eV, $t_\sigma=2.5$~eV and $t_\pi=1$~eV; and a spin--orbit operator $(\zeta/2)\,\boldsymbol\ell\cdot\boldsymbol\sigma$ on each atom, with $\boldsymbol\ell$ in units of $\hbar$ and $\zeta=1$~eV. Other interatomic elements are set to zero, and five Kramers pairs are occupied.

Sums and differences over the atoms, marked $\pm$, receive these phases from (\ref{phase}):
\begin{equation}
\begin{array}{llll}
s^+,p_z^-\,(A_g):1, & p_x^-\,(B_{2g}):j, & p_y^-\,(B_{3g}):k, &\\
s^-,p_z^+\,(B_{1u}):i, & p_x^+\,(B_{3u}):k, & p_y^+\,(B_{2u}):j. &
\end{array}
\end{equation}
With $\lambda=\zeta/2$, the $p$ blocks in the order $p_z,p_x,p_y$ become real:
\begin{equation}
H_g=\begin{pmatrix}-t_\sigma&\lambda&-\lambda\\ \lambda&t_\pi&\lambda\\ -\lambda&\lambda&t_\pi\end{pmatrix},\quad
H_u=\begin{pmatrix}t_\sigma&-\lambda&-\lambda\\ -\lambda&-t_\pi&-\lambda\\ -\lambda&-\lambda&-t_\pi\end{pmatrix}.
\end{equation}
The $s$ levels are $g_0$ and $u_0$, shifted by $-t_s$ and $+t_s$. Let $P_\pm=(p_x\pm p_y)/\sqrt2$ in the phased basis. Diagonalisation gives
\begin{align}
g_1&=\cos\theta\,p_z-\sin\theta\,P_-, & g_2&=\sin\theta\,p_z+\cos\theta\,P_-, & g_3&=P_+,\nonumber\\
u_1&=\sin\phi\,p_z+\cos\phi\,P_+, & u_3&=\cos\phi\,p_z-\sin\phi\,P_+, & u_2&=P_-,
\end{align}
\begin{equation}
\tan2\theta=\frac{2\sqrt2\,\lambda}{t_\sigma+t_\pi-\lambda},\qquad
\tan2\phi=\frac{2\sqrt2\,\lambda}{t_\sigma+t_\pi+\lambda}.
\end{equation}
The occupied pairs are $g_0,u_0,g_1,u_1,u_2$. The highest of them lies at −0.500~eV and the lowest virtual pair, $g_2$, at 0.658~eV.

The nonzero dipole elements $\langle g|r_a|u\rangle$ between occupied and virtual pairs are
\begin{align}
z_{g_0u_3}&=i\,d\cos\phi, & z_{g_1u_3}&=-z_{g_2u_1}=i\,\tfrac R2\cos(\theta+\phi),\nonumber\\
z_{g_2u_0}&=i\,d\sin\theta, & z_{g_3u_2}&=-i\,\tfrac R2,\nonumber\\
x_{g_0u_3}&=-k\,\tfrac{d}{\sqrt2}\sin\phi, & x_{g_2u_0}&=k\,\tfrac{d}{\sqrt2}\cos\theta,\qquad x_{g_3u_0}=k\,\tfrac{d}{\sqrt2}.
\end{align}
Reversing the order of the indices conjugates the quaternion and changes its sign. Equation (\ref{kappa}) then gives the coefficients below, in \AA/eV.

\begin{center}
\begin{tabular}{lcc}
$v\leftarrow o$ & $z$ field, unit $i$ & $x$ field, unit $k$\\ \hline
$u_3\leftarrow g_0$ & 0.0848 & −0.0103\\
$u_3\leftarrow g_1$ & 0.263 & 0\\
$g_2\leftarrow u_0$ & −0.0285 & −0.0901\\
$g_2\leftarrow u_1$ & 0.609 & 0\\
$g_2\leftarrow u_2$ & 0 & 0\\
$g_3\leftarrow u_0$ & 0 & −0.0832\\
$g_3\leftarrow u_1$ & 0 & 0\\
$g_3\leftarrow u_2$ & 0.750 & 0
\end{tabular}
\end{center}

Each vector has 8 real entries, against 60 real numbers for general quaternions between all five occupied and three virtual pairs. From (\ref{alpha}), the model has $\alpha_{zz}/e^2=9.69$~\AA$^2$/eV and $\alpha_{xx}/e^2=0.489$~\AA$^2$/eV.